# The generalized Bloch theorem for spin spirals in one chemical cell: test program

```python
"""
Generalized Bloch theorem for a spin spiral.
H = -A d2/dz2 + v(z) + sigma.b(z), A = hbar^2/(2m); v has period a, and the
field b turns by the angle 'turn' = q*a about the spin z axis in each period.
Claim: eigenstates have components exp(i(k-q/2)z)u_up, exp(i(k+q/2)z)u_down
with u_up, u_down of period a, so one chemical cell suffices for any pitch.
Screw operator g: (g psi)(z) = exp(-i turn sigma_z/2) psi(z-a), eigenvalue
exp(-i k a).  kappa is the ordinary Bloch momentum of an N-cell supercell.
Energies are in eV, lengths in nm, wave numbers in 1/nm.
"""
import numpy as np
from scipy import constants as const

A = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
a = 0.28
G = 2 * np.pi / a
V1 = -0.5                    # Fourier coefficient of v
B0, B1 = 0.25, 0.05          # mean and first Fourier coefficient of |b|
CONE = np.deg2rad(80.0)      # angle between b and the spin z axis
PTS = 16                     # supercell grid points per chemical cell


def fields(z, turn, uniform=False, soc_x=0.0, bunch=0.0):
    """Return v, b_z and b_x - i b_y at the actual positions z."""
    if uniform:
        v, size, phase = 0 * z, B0 + 0 * z, turn * z / a
    else:
        v = 2 * V1 * np.cos(G * z)
        size = B0 + 2 * B1 * np.cos(G * z)
        # the direction is stationary at each layer z = n a
        phase = turn * z / a - turn / (2 * np.pi) * np.sin(G * z)
    phase = phase + bunch * np.cos(np.pi * z / a)
    b_minus = size * np.sin(CONE) * np.exp(-1j * phase)
    return v, size * np.cos(CONE), b_minus + soc_x * np.sin(G * z)


def supercell(N, turn, kappa, zeta=0.0, **options):
    """Real-space Hamiltonian of N cells; zeta multiplies p_z sigma_z/hbar."""
    M = N * PTS
    z = np.arange(M) * a / PTS
    p = kappa + 2 * np.pi * np.fft.fftfreq(M, d=a / PTS)
    F = np.exp(1j * np.outer(z, p)) / np.sqrt(M)
    v, bz, bm = fields(z, turn, **options)
    up = (F * (A * p**2 + zeta * p)) @ F.conj().T + np.diag(v + bz)
    down = (F * (A * p**2 - zeta * p)) @ F.conj().T + np.diag(v - bz)
    return np.block([[up, np.diag(bm)], [np.diag(bm.conj()), down]])


def translation(N, kappa):
    """psi(z) -> psi(z-a) on the supercell grid, without spin rotation."""
    S = np.roll(np.eye(N * PTS), PTS, axis=0).astype(complex)
    S[:PTS] *= np.exp(-1j * kappa * N * a)
    return S


def screw(N, turn, kappa):
    U = np.diag(np.exp([-0.5j * turn, 0.5j * turn]))
    return np.kron(U, translation(N, kappa))


n_pw = np.arange(-8, 9)
z_cell = np.arange(64) * a / 64


def periodic_matrix(f):
    c = np.fft.fft(f) / len(f)
    return c[(n_pw[:, None] - n_pw[None, :]) % len(f)]


def cell_solve(k, q, turn, zeta=0.0, kinetic=A):
    """Levels and states from one chemical cell in plane waves."""
    v, bz, bm = fields(z_cell, turn)
    pu, pd = k - q / 2 + n_pw * G, k + q / 2 + n_pw * G
    up = np.diag(kinetic * pu**2 + zeta * pu) + periodic_matrix(v + bz)
    down = np.diag(kinetic * pd**2 - zeta * pd) + periodic_matrix(v - bz)
    mix = periodic_matrix(bm * np.exp(1j * q * z_cell))
    return np.linalg.eigh(np.block([[up, mix], [mix.conj().T, down]]))


def compare(N, turns, kappa, zeta=0.0):
    """Largest mismatch between supercell levels and one-cell levels."""
    turn = 2 * np.pi * turns / N
    q, L = turn / a, N * a
    E, psi = np.linalg.eigh(supercell(N, turn, kappa, zeta))
    g_psi = screw(N, turn, kappa) @ psi
    worst = 0.0
    for s in range(4 * N):
        value = np.vdot(psi[:, s], g_psi[:, s])
        assert abs(abs(value) - 1) < 1e-6
        k = -np.angle(value) / a
        index = (k - kappa - q / 2) * L / (2 * np.pi)
        assert abs(index - round(index)) < 1e-5
        worst = max(worst, np.min(abs(cell_solve(k, q, turn, zeta)[0] - E[s])))
    ks = kappa + q / 2 + 2 * np.pi * np.arange(N) / L
    union = np.sort(np.concatenate(
        [cell_solve(k, q, turn, zeta)[0] for k in ks]))
    return max(worst, np.max(abs(union[:4 * N] - E[:4 * N])))


# Example: twelve layers make one full turn.
N = 12
turn = 2 * np.pi / N
q = turn / a
k0 = 5.0
kappa0 = k0 - q / 2
err12 = compare(N, 1, kappa0)
err5 = compare(5, 2, 0.37 * 2 * np.pi / (5 * a))
err_axis_soc = compare(5, 2, 0.37 * 2 * np.pi / (5 * a), zeta=0.02)
assert max(err12, err5, err_axis_soc) < 1e-7

# The screw operator commutes with H; the bare translation does not.
H = supercell(N, turn, kappa0)
g = screw(N, turn, kappa0)
T = np.kron(np.eye(2), translation(N, kappa0))
comm_screw = np.linalg.norm(g @ H - H @ g, 2)
comm_bare = np.linalg.norm(T @ H - H @ T, 2)
assert comm_screw < 1e-9 and comm_bare > 0.01

# Supercell levels whose screw eigenvalue belongs to k0.
E_super, psi = np.linalg.eigh(H)
g_values = np.einsum('is,is->s', psi.conj(), g @ psi)
picked = E_super[abs(g_values - np.exp(-1j * k0 * a)) < 1e-5][:2]
E_cell, c_cell = cell_solve(k0, q, turn)
assert np.max(abs(picked - E_cell[:2])) < 1e-7
weight_up = np.sum(abs(c_cell[:len(n_pw), :2])**2, axis=0)

# Relabelling q -> q+G with the physical field unchanged.
relabel = np.max(abs(cell_solve(k0 + G / 2, q + G, turn)[0][:6] - E_cell[:6]))
assert relabel < 1e-7

# Density matrix of thermally filled supercell states keeps the spiral.
fill = 1 / (np.exp(np.clip((E_super - 2.0) / 0.1, -500, 500)) + 1)
rho = (psi * fill) @ psi.conj().T
M = N * PTS
n_up, n_down = np.diag(rho)[:M].real, np.diag(rho)[M:].real
n_mix = np.diag(rho[:M, M:])
density_err = max(
    np.max(abs(np.roll(n_up, -PTS) - n_up)),
    np.max(abs(np.roll(n_down, -PTS) - n_down)),
    np.max(abs(np.roll(n_mix, -PTS) - np.exp(-1j * turn) * n_mix)))
assert density_err < 1e-9 and np.max(abs(n_mix)) > 1e-4

# Closed form for v = 0 and a cone of constant field.
bz0, bp0 = B0 * np.cos(CONE), B0 * np.sin(CONE)


def closed_form(k):
    root = np.sqrt((bz0 - A * k * q)**2 + bp0**2)
    middle = A * (k**2 + q**2 / 4)
    return np.array([middle - root, middle + root])


E_uniform = np.linalg.eigvalsh(supercell(N, turn, kappa0, uniform=True))
k_all = k0 + 2 * np.pi / (N * a) * np.arange(-60, 61)
E_formula = np.sort(closed_form(k_all).ravel())
closed_err = np.max(abs(E_uniform[:40] - E_formula[:40]))
assert closed_err < 1e-8


def skew_lattice_residual():
    """Incommensurate q on a 2D skew lattice: apply H by finite differences."""
    cell = np.array([[0.30, 0.0], [0.11, 0.27]])
    rec = 2 * np.pi * np.linalg.inv(cell).T
    qv = np.array([1.3 * np.sqrt(2), -0.7 * np.sqrt(3)])
    kv = np.array([2.1, 1.7])
    idx = np.array([(i, j) for i in range(-4, 5) for j in range(-4, 5)])
    v_c = {(1, 0): -0.5, (-1, 0): -0.5, (0, 1): -0.35, (0, -1): -0.35}
    z_c = {(0, 0): 0.05, (1, 0): 0.04, (-1, 0): 0.04}
    m_c = {(0, 0): 0.3, (0, 1): 0.1j, (1, 0): 0.07}

    def matrix(coef):
        return np.array([[coef.get((i[0] - j[0], i[1] - j[1]), 0)
                          for j in idx] for i in idx], dtype=complex)

    def value(coef, r):
        return sum(c * np.exp(1j * r @ (np.array(i) @ rec))
                   for i, c in coef.items())

    gv = idx @ rec
    vm, zm, mm = matrix(v_c), matrix(z_c), matrix(m_c)
    up = np.diag(A * np.sum((kv - qv / 2 + gv)**2, axis=1)) + vm + zm
    down = np.diag(A * np.sum((kv + qv / 2 + gv)**2, axis=1)) + vm - zm
    E, c = np.linalg.eigh(np.block([[up, mm], [mm.conj().T, down]]))
    r = np.random.default_rng(1).uniform(-20, 20, (40, 2))
    h = 1e-3

    def residual(state, sign):
        cu, cd = c[:len(idx), state], c[len(idx):, state]

        def spinor(x):
            return np.array([np.exp(1j * x @ (kv - sign * qv / 2 + gv).T) @ cu,
                             np.exp(1j * x @ (kv + sign * qv / 2 + gv).T) @ cd])
        s = spinor(r)
        lap = 0
        for d in (np.array([h, 0]), np.array([0, h])):
            lap = lap + (-spinor(r + 2 * d) + 16 * spinor(r + d) - 30 * s
                         + 16 * spinor(r - d) - spinor(r - 2 * d)) / (12 * h**2)
        v, bz = value(v_c, r), value(z_c, r)
        bm = value(m_c, r) * np.exp(-1j * r @ qv)
        out = -A * lap + (v - E[state]) * s
        out = out + np.array([bz * s[0] + bm * s[1],
                              bm.conj() * s[0] - bz * s[1]])
        return np.max(abs(out))
    return max(residual(0, 1), residual(1, 1)), residual(0, -1)


res_right, res_wrong = skew_lattice_residual()
assert res_right < 1e-6 and res_wrong > 1e-2

# Effects left out of the example, with assumed strengths.
lam = 0.1
H_soc = supercell(N, turn, kappa0, soc_x=lam)
comm_soc = np.linalg.norm(g @ H_soc - H_soc @ g, 2)
comm_soc_formula = 2 * lam * abs(np.sin(turn / 2))
assert abs(comm_soc - comm_soc_formula) < 1e-8
shift_soc = np.max(abs(np.linalg.eigvalsh(H_soc) - E_super)[:2 * N])
assert 1e-6 < shift_soc <= lam
bunch = np.deg2rad(10.0)
H_bunch = supercell(N, turn, kappa0, bunch=bunch)
comm_bunch = np.linalg.norm(g @ H_bunch - H_bunch @ g, 2)
assert comm_bunch > 1e-3
shift_bunch = np.max(abs(np.linalg.eigvalsh(H_bunch) - E_super)[:2 * N])
E_heavy = cell_solve(k0, q, turn, kinetic=A / 2)[0]
dk = 1e-3
slope = (cell_solve(k0 + dk, q, turn)[0][0]
         - cell_solve(k0 - dk, q, turn)[0][0]) / (2 * dk)
free_path = 20.0
broadening = abs(slope) / free_path
temperature = 10.0
kT = const.k * temperature / const.e

k_scan = np.linspace(-G / 2, G / 2, 401)
bands = np.array([cell_solve(k, q, turn)[0][:2] for k in k_scan])
separation = bands[:, 1] - bands[:, 0]
k_min = k_scan[np.argmin(separation)]

print(f"hbar^2/(2m) = {A:.6f} eV nm^2")
print(f"layer spacing a = {a:.2f} nm, G = {G:.4f} 1/nm")
print(f"v coefficient = {V1:.2f} eV; |b| coefficients = {B0:.2f}, {B1:.2f} eV")
print(f"cone angle = {np.rad2deg(CONE):.0f} deg")
print(f"turn per layer = {np.rad2deg(turn):.1f} deg, q = {q:.4f} 1/nm")
print(f"pitch = {2*np.pi/q:.2f} nm = {N} layers")
print(f"generalized k = {k0:.4f} 1/nm")
print(f"up wave number k-q/2 = {k0-q/2:.4f} 1/nm")
print(f"down wave number k+q/2 = {k0+q/2:.4f} 1/nm")
print(f"one-cell levels 1, 2 = {E_cell[0]:.6f}, {E_cell[1]:.6f} eV")
print(f"12-cell levels at same k = {picked[0]:.6f}, {picked[1]:.6f} eV")
print(f"level separation = {E_cell[1]-E_cell[0]:.6f} eV")
print(f"spin-up weights = {weight_up[0]:.4f}, {weight_up[1]:.4f}")
print(f"matrix sizes: one cell {2*len(n_pw)}, supercell {2*M}")
print(f"smallest scanned separation of bands 1, 2 = {separation.min():.4f} eV")
print(f"  found at k = {k_min:.3f} 1/nm (scan step {k_scan[1]-k_scan[0]:.3f})")
cf = closed_form(k0)
print(f"uniform cone: b_z = {bz0:.4f} eV, b_perp = {bp0:.4f} eV")
print(f"uniform cone levels at k = {cf[0]:.6f}, {cf[1]:.6f} eV")
print(f"uniform cone: least gap {2*bp0:.4f} eV at k = {bz0/(A*q):.4f} 1/nm")
for degrees in (0.0, 30.0, 10 * np.sqrt(14), 50.0):
    t = np.deg2rad(degrees)
    e = cell_solve(k0, t / a, t)[0]
    print(f"turn {degrees:.3f} deg: levels {e[0]:.6f}, {e[1]:.6f} eV")
print(f"max level mismatch, 12 cells 1 turn = {err12:.1e} eV")
print(f"max level mismatch, 5 cells 2 turns = {err5:.1e} eV")
print(f"same with 0.02 eV nm p_z sigma_z term = {err_axis_soc:.1e} eV")
print(f"commutator norm with screw operator = {comm_screw:.1e} eV")
print(f"commutator norm with bare translation = {comm_bare:.4f} eV")
print(f"relabelling q to q+G, mismatch = {relabel:.1e} eV")
print(f"spiral density mismatch = {density_err:.1e} per grid point")
print(f"closed-form mismatch = {closed_err:.1e} eV")
print(f"2D incommensurate residual = {res_right:.1e} eV")
print(f"2D residual with shifts reversed = {res_wrong:.3f} eV")
print(f"transverse spin-orbit strength (assumed) = {lam:.2f} eV")
print(f"  its commutator norm = {comm_soc:.5f} eV")
print(f"  formula 2 lambda |sin(qa/2)| = {comm_soc_formula:.5f} eV")
print(f"  largest shift at this kappa, lowest {2*N} levels = {1e3*shift_soc:.3f} meV")
print(f"bunching amplitude (rough) = {np.rad2deg(bunch):.0f} deg")
print(f"  its commutator norm = {comm_bunch:.4f} eV")
print(f"  largest shift at this kappa, lowest {2*N} levels = {1e3*shift_bunch:.3f} meV")
print(f"doubled mass: levels = {E_heavy[0]:.4f}, {E_heavy[1]:.4f} eV")
print(f"doubled mass: separation = {E_heavy[1]-E_heavy[0]:.4f} eV")
print(f"band slope dE/dk at k, level 1 = {slope:.4f} eV nm")
print(f"broadening, {free_path:.0f} nm path (rough) = {1e3*broadening:.2f} meV")
print(f"thermal energy at {temperature:.0f} K = {1e3*kT:.3f} meV")
print("PASS")
```

It prints:

```
hbar^2/(2m) = 0.038100 eV nm^2
layer spacing a = 0.28 nm, G = 22.4399 1/nm
v coefficient = -0.50 eV; |b| coefficients = 0.25, 0.05 eV
cone angle = 80 deg
turn per layer = 30.0 deg, q = 1.8700 1/nm
pitch = 3.36 nm = 12 layers
generalized k = 5.0000 1/nm
up wave number k-q/2 = 4.0650 1/nm
down wave number k+q/2 = 5.9350 1/nm
one-cell levels 1, 2 = 0.553629, 1.351062 eV
12-cell levels at same k = 0.553629, 1.351062 eV
level separation = 0.797433 eV
spin-up weights = 0.8870, 0.1130
matrix sizes: one cell 34, supercell 384
smallest scanned separation of bands 1, 2 = 0.3724 eV
  found at k = 11.164 1/nm (scan step 0.056)
uniform cone: b_z = 0.0434 eV, b_perp = 0.2462 eV
uniform cone levels at k = 0.587718, 1.383889 eV
uniform cone: least gap 0.4924 eV at k = 0.6093 1/nm
turn 0.000 deg: levels 0.663252, 1.176202 eV
turn 30.000 deg: levels 0.553629, 1.351062 eV
turn 37.417 deg: levels 0.501018, 1.439955 eV
turn 50.000 deg: levels 0.410947, 1.609813 eV
max level mismatch, 12 cells 1 turn = 7.6e-13 eV
max level mismatch, 5 cells 2 turns = 4.8e-13 eV
same with 0.02 eV nm p_z sigma_z term = 7.7e-13 eV
commutator norm with screw operator = 7.4e-11 eV
commutator norm with bare translation = 0.1784 eV
relabelling q to q+G, mismatch = 4.7e-13 eV
spiral density mismatch = 1.8e-14 per grid point
closed-form mismatch = 2.1e-13 eV
2D incommensurate residual = 5.0e-09 eV
2D residual with shifts reversed = 0.728 eV
transverse spin-orbit strength (assumed) = 0.10 eV
  its commutator norm = 0.05176 eV
  formula 2 lambda |sin(qa/2)| = 0.05176 eV
  largest shift at this kappa, lowest 24 levels = 2.319 meV
bunching amplitude (rough) = 10 deg
  its commutator norm = 0.1197 eV
  largest shift at this kappa, lowest 24 levels = 3.812 meV
doubled mass: levels = 0.1384, 0.7146 eV
doubled mass: separation = 0.5761 eV
band slope dE/dk at k, level 1 = 0.3229 eV nm
broadening, 20 nm path (rough) = 16.15 meV
thermal energy at 10 K = 0.862 meV
PASS
```
